# A Halved BET Area per Gram Does Not Prove Pore Blockage: verification in Python

```python
# Result under test: BET area per gram S = A/m can halve with all pores open,
# because S/S0 = (A/A0)/(m/m0). A: accessible area, m: sample mass.
# For a uniform film in cylindrical pores, A/A0 = sqrt(1 - v/V0), where
# v is film volume and V0 original pore volume, both per gram of substrate.
# Separate solid spheres instead gain area. Sealed pores can give the same S.
# Material inputs are rough typical values for NiO on porous carbon.
import numpy as np
from scipy.constants import N_A, R as GAS_CONSTANT
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

S0 = 200.0             # m2 per g carbon
pore_radius = 10.0     # nm
rho_film = 6.7         # g/cm3
rho_carbon = 2.0       # g/cm3
gain = 1.0             # g film per g carbon
plug_gain = 0.20       # g plug per g carbon
sigma_n2 = 0.162       # nm2 per molecule
bet_c = 100.0
growth_per_cycle = 0.05  # nm


def bet_area(area, mass):
    """Simulate layer-by-layer adsorption, then perform a BET fit."""
    x = np.linspace(0.05, 0.30, 12)
    layers = np.arange(1, 301)[:, None]
    weights = bet_c * x**layers
    coverage = (layers * weights).sum(axis=0) / (1 + weights.sum(axis=0))
    moles = coverage * area / (sigma_n2 * 1e-18 * N_A) / mass
    slope, intercept = np.polyfit(x, x / (moles * (1 - x)), 1)
    return N_A * sigma_n2 * 1e-18 / (slope + intercept)


# Flat wall and open cylindrical pore
film_volume = gain / rho_film
pore_volume = S0 * pore_radius * 1e-3 / 2
flat_thickness = 1e3 * film_volume / S0
kept = np.sqrt(1 - film_volume / pore_volume)
thickness = pore_radius * (1 - kept)
S_open = S0 * kept / (1 + gain)
S_flat = bet_area(S0, 1 + gain)
assert np.isclose(bet_area(S0, 1.0), S0, rtol=1e-8)
assert np.isclose(S_flat / bet_area(S0, 1.0), 0.5, rtol=1e-8)
wide_kept = np.sqrt(1 - film_volume / (100 * pore_volume))
assert abs(wide_kept / (1 + gain) - 0.5) < 1e-3

# Count open cross-section; its derivative with film thickness is perimeter
n_grid = 2000
spacing = pore_radius / n_grid
axis = (np.arange(n_grid) + 0.5) * spacing
distance_squared = axis[:, None]**2 + axis[None, :]**2


def open_section(film):
    return 4 * spacing**2 * np.count_nonzero(
        distance_squared < (pore_radius - film)**2)


step = 0.5
perimeter0 = (open_section(0) - open_section(2 * step)) / (2 * step)
# This secant is the perimeter at one step; extrapolate to the bare wall.
perimeter_next = (open_section(2 * step) - open_section(4 * step)) / (2 * step)
perimeter0 += (perimeter0 - perimeter_next) / 2
perimeter1 = (open_section(thickness - step)
              - open_section(thickness + step)) / (2 * step)
length_per_gram = S0 * 1e18 / perimeter0  # nm/g
counted_gain = (rho_film * 1e-21 * length_per_gram
                * (open_section(0) - open_section(thickness)))
counted_area = length_per_gram * perimeter1 * 1e-18
counted_volume = length_per_gram * open_section(0) * 1e-21
measured_open = bet_area(counted_area, 1 + counted_gain)
assert np.isclose(counted_gain, gain, rtol=3e-3)
assert np.isclose(counted_area / S0, kept, rtol=3e-3)
assert np.isclose(counted_volume, pore_volume, rtol=3e-3)
assert np.isclose(measured_open, S_open, rtol=4e-3)

# Plugged sample with the same area per gram
sealed = 1 - (S_open / S0) * (1 + plug_gain)
assert 0 < sealed < 1
n_pores = 100000
is_open = np.arange(n_pores) >= round(sealed * n_pores)
plugged_area = np.sum(np.where(is_open, S0 / n_pores, 0.0))
S_plugged = bet_area(plugged_area, 1 + plug_gain)
assert np.isclose(S_plugged, measured_open, rtol=4e-3)
plug_fill = plug_gain / rho_film / (sealed * pore_volume)
assert plug_fill < 1
open_volume = pore_volume - film_volume
plugged_volume = np.sum(np.where(is_open, pore_volume / n_pores, 0.0))
assert plugged_volume < open_volume
assert plugged_volume / (1 + plug_gain) > open_volume / (1 + gain)

# Solid spheres: find film thickness by integrating shell mass
sphere_radius = 3e3 / (rho_carbon * S0)
core_mass = quad(lambda q: 4*np.pi*q*q*rho_carbon, 0, sphere_radius)[0]


def excess_mass(film):
    shell = quad(lambda q: 4*np.pi*q*q*rho_film,
                 sphere_radius, sphere_radius + film)[0]
    return shell / core_mass - gain


sphere_film = brentq(excess_mass, 0, sphere_radius)
sphere_kept = (1 + gain * rho_carbon / rho_film)**(2/3)
sphere_numeric = (1 + sphere_film / sphere_radius)**2
assert np.isclose(sphere_numeric, sphere_kept, rtol=1e-8)
S_sphere = S0 * sphere_kept / (1 + gain)

# Contact loss: sample coated sphere surface inside a touching neighbour
coated_radius = sphere_radius + sphere_film
n_points = 200000
z = coated_radius * (1 - 2 * (np.arange(n_points) + 0.5) / n_points)
neighbour_distance2 = (coated_radius**2 - z**2
                       + (z - 2 * sphere_radius)**2)
contact_loss = sphere_film / (2 * coated_radius)
assert np.isclose(np.mean(neighbour_distance2 < coated_radius**2),
                  contact_loss, atol=2e-5)

# Pore-radius spread at the same initial area and total pore volume
radius_cv = 0.30
quantiles = (np.arange(20000) + 0.5) / 20000
radii = np.exp(np.sqrt(np.log(1 + radius_cv**2)) * norm.ppf(quantiles))
radii *= pore_radius * radii.sum() / np.sum(radii**2)


def spread_volume(film):
    remaining = np.maximum(radii - film, 0)
    return S0*1e-3*np.sum(radii**2 - remaining**2)/(2*radii.sum())


spread_film = brentq(lambda f: spread_volume(f) - film_volume, 0, 5)
spread_kept = np.maximum(radii - spread_film, 0).sum() / radii.sum()
assert np.isclose(spread_kept, 1 - spread_film / radii.mean(), rtol=1e-8)

# Finite nitrogen size: molecular centres stand off from the wall
standoff = 0.177
n2_kept = ((pore_radius - thickness - standoff)
           / (pore_radius - standoff))

# A rough micropore share is filled; all weighed film is put in mesopores
micro_share = 0.20
meso_share = 1 - micro_share
micro_factor = np.sqrt(1 - film_volume / (meso_share * pore_volume))
micro_kept = meso_share * micro_factor
micro_film = pore_radius * (1 - micro_factor)

# Separate hemispherical islands on a nearly flat wall
island_cover = 0.50
island_radius = 1.5 * flat_thickness / island_cover
island_area = quad(lambda q: 2*np.pi*q*island_radius
                   / np.sqrt(island_radius**2-q*q), 0, island_radius)[0]
island_volume = quad(lambda q: 2*np.pi*q
                     * np.sqrt(island_radius**2-q*q), 0, island_radius)[0]
base_area = np.pi * island_radius**2
island_kept = 1 - island_cover + island_cover * island_area / base_area
assert np.isclose(island_kept, 1 + island_cover, rtol=1e-6)
assert np.isclose(island_cover * island_volume / base_area,
                  flat_thickness, rtol=1e-6)

# Independent scatter in two BET values and the mass ratio
bet_error, mass_error = 0.03, 0.01
relative_error = np.sqrt(2 * bet_error**2 + mass_error**2)
rng = np.random.default_rng(4)
draws = rng.normal(size=(3, 200000))
ratios = ((1 + bet_error*draws[0]) / (1 + bet_error*draws[1])
          * (1 + mass_error*draws[2]))
assert np.isclose(ratios.std(), relative_error, rtol=0.02)

# Condensation pressure for a hemispherical nitrogen meniscus
temperature, tension, molar_volume = 77.0, 8.9e-3, 34.7e-6
adsorbed_film = 0.7
meniscus_radius = (pore_radius - thickness - adsorbed_film) * 1e-9
kelvin_x = np.exp(-2*tension*molar_volume
                  / (meniscus_radius*GAS_CONSTANT*temperature))


def filling_energy(x):
    liquid_cost = (-np.pi*meniscus_radius**2/molar_volume
                   * GAS_CONSTANT*temperature*np.log(x))
    surface_gain = 2*np.pi*meniscus_radius*tension
    return liquid_cost - surface_gain


assert np.isclose(brentq(filling_energy, 0.1, 0.999), kelvin_x)
assert kelvin_x > 0.30


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Initial BET area", S0, "m2/g", 1)
show("Initial pore radius", pore_radius, "nm", 1)
show("Film density", rho_film, "g/cm3", 1)
show("Carbon skeletal density", rho_carbon, "g/cm3", 1)
show("Film mass per carbon mass", gain, "g/g", 2)
show("Film mass fraction", gain/(1+gain), "", 2)
show("N2 molecular area", sigma_n2, "nm2")
show("BET constant", bet_c, "", 0)
show("Flat-wall film thickness", flat_thickness, "nm")
show("Flat-wall final BET area", S_flat, "m2/g", 1)
show("Initial pore volume", pore_volume, "cm3/g carbon")
show("Film volume", film_volume, "cm3/g carbon")
show("Pore film thickness", thickness, "nm")
show("Rough growth per cycle", growth_per_cycle, "nm", 2)
show("Rough cycles without delay", thickness/growth_per_cycle, "", 0)
show("Open-pore area ratio A/A0", kept)
show("Open-pore area", S0*kept, "m2/g carbon", 1)
show("Open-pore final BET area", S_open, "m2/g sample", 1)
show("Grid plus BET-fit final area", measured_open, "m2/g sample", 1)
show("Plugged-sample mass gain", plug_gain, "g/g carbon", 2)
show("Fraction of pores sealed", sealed)
show("Plug fill of sealed pores", plug_fill)
show("Plugged final BET area", S_plugged, "m2/g sample", 1)
show("Plugged accessible area", plugged_area, "m2/g carbon", 1)
show("Open sample pore volume", open_volume, "cm3/g carbon")
show("Plugged sample pore volume", plugged_volume, "cm3/g carbon")
show("Open volume per sample", open_volume/(1+gain), "cm3/g sample")
show("Plugged volume per sample", plugged_volume/(1+plug_gain), "cm3/g sample")
show("Solid sphere radius", sphere_radius, "nm", 2)
show("Sphere film thickness", sphere_film, "nm")
show("Sphere area ratio A/A0", sphere_kept)
show("Sphere final BET area", S_sphere, "m2/g sample", 1)
show("Sphere area lost per contact", 100*contact_loss, "%", 1)
show("Pore-radius relative spread", 100*radius_cv, "%", 0)
show("Area ratio with radius spread", spread_kept)
show("N2 centre standoff", standoff, "nm")
show("Area ratio with N2 standoff", n2_kept)
show("Assumed micropore area share", 100*micro_share, "%", 0)
show("Mesopore film in that case", micro_film, "nm")
show("Area ratio with micropores filled", micro_kept)
show("Island surface coverage", 100*island_cover, "%", 0)
show("Island radius", island_radius, "nm", 2)
show("Flat-wall island area ratio", island_kept)
show("Error of each BET area", 100*bet_error, "%", 0)
show("Error of mass ratio", 100*mass_error, "%", 0)
show("Error of corrected area ratio", 100*relative_error, "%", 1)
show("N2 temperature", temperature, "K", 0)
show("N2 surface tension", 1e3*tension, "mN/m", 1)
show("N2 liquid molar volume", 1e6*molar_volume, "cm3/mol", 1)
show("Adsorbed film at condensation", adsorbed_film, "nm", 1)
show("Condensation pressure p/p0", kelvin_x)
show("Upper BET-fit pressure p/p0", 0.30, "", 2)
print("checks complete")
```

Running it gives:

```
Initial BET area: 200.0 m2/g
Initial pore radius: 10.0 nm
Film density: 6.7 g/cm3
Carbon skeletal density: 2.0 g/cm3
Film mass per carbon mass: 1.00 g/g
Film mass fraction: 0.50
N2 molecular area: 0.162 nm2
BET constant: 100
Flat-wall film thickness: 0.746 nm
Flat-wall final BET area: 100.0 m2/g
Initial pore volume: 1.000 cm3/g carbon
Film volume: 0.149 cm3/g carbon
Pore film thickness: 0.776 nm
Rough growth per cycle: 0.05 nm
Rough cycles without delay: 16
Open-pore area ratio A/A0: 0.922
Open-pore area: 184.5 m2/g carbon
Open-pore final BET area: 92.2 m2/g sample
Grid plus BET-fit final area: 92.2 m2/g sample
Plugged-sample mass gain: 0.20 g/g carbon
Fraction of pores sealed: 0.447
Plug fill of sealed pores: 0.067
Plugged final BET area: 92.2 m2/g sample
Plugged accessible area: 110.7 m2/g carbon
Open sample pore volume: 0.851 cm3/g carbon
Plugged sample pore volume: 0.553 cm3/g carbon
Open volume per sample: 0.425 cm3/g sample
Plugged volume per sample: 0.461 cm3/g sample
Solid sphere radius: 7.50 nm
Sphere film thickness: 0.682 nm
Sphere area ratio A/A0: 1.190
Sphere final BET area: 119.0 m2/g sample
Sphere area lost per contact: 4.2 %
Pore-radius relative spread: 30 %
Area ratio with radius spread: 0.915
N2 centre standoff: 0.177 nm
Area ratio with N2 standoff: 0.921
Assumed micropore area share: 20 %
Mesopore film in that case: 0.981 nm
Area ratio with micropores filled: 0.722
Island surface coverage: 50 %
Island radius: 2.24 nm
Flat-wall island area ratio: 1.500
Error of each BET area: 3 %
Error of mass ratio: 1 %
Error of corrected area ratio: 4.4 %
N2 temperature: 77 K
N2 surface tension: 8.9 mN/m
N2 liquid molar volume: 34.7 cm3/mol
Adsorbed film at condensation: 0.7 nm
Condensation pressure p/p0: 0.893
Upper BET-fit pressure p/p0: 0.30
checks complete
```
